# What the activation energy of steady oxygen permeation measures: test program

```python
# Result under test: steady permeation of a dilute, undissociated gas has
#   E_P = E_D + H_s,   where E_X = -d ln X / d beta at fixed gas pressure.
# P = permeability, D = diffusivity, S = solubility (concentration/pressure),
# H_s = enthalpy of solution, beta = 1/(k_B T) in 1/eV.
# Site and saddle energies are measured from the molecule in the gas.
# Model parameters are rough, rounded values for O2 in thermal oxide on Si.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

KB = const.k / const.e                    # eV/K
NM = 1e-7                                 # cm
D0, E_DIFF = 1e-3, 1.3                     # cm2/s, eV
S0, H_SOL = 1e13, -0.2                     # cm^-3 Torr^-1, eV
PRESSURE = 760.0                           # Torr
THICK_NM, HOP_NM = 1000.0, 0.5
HOP = HOP_NM * NM
NU = D0 / HOP**2                          # attempt rate per direction, 1/s
SADDLE = E_DIFF + H_SOL                    # eV above the gas
K0, E_REACT = 5e5, 2.2                     # interface velocity: cm/s, eV
DEEPER = 0.3                               # extra depth of the deep sites, eV


def beta_of(temperature):
    return 1.0 / (KB * temperature)


def energy(function, beta, step=0.01):
    """Activation energy by a central difference in beta."""
    return -(np.log(function(beta + step))
             - np.log(function(beta - step))) / (2 * step)


def diffusivity(beta):
    return D0 * np.exp(-beta * E_DIFF)


def solubility(beta):
    return S0 * np.exp(-beta * H_SOL)


def reaction_velocity(beta):
    return K0 * np.exp(-beta * E_REACT)


def chain(beta, sites, velocity=None):
    """Steady flux and time lag from the hopping equations of a plane stack.
    Without a reaction velocity the plane beyond the last one is empty."""
    hop = NU * np.exp(-beta * (SADDLE - sites))
    leave = hop[-1] if velocity is None else velocity / HOP
    bands = np.zeros((3, len(sites)))
    bands[0, 1:] = hop[1:]
    bands[1] = -2 * hop
    bands[1, -1] = -(hop[-1] + leave)
    bands[2, :-1] = hop[:-1]
    source = np.zeros(len(sites))
    # detailed balance between the gas and the first plane
    source[0] = hop[0] * HOP * PRESSURE * S0 * np.exp(-beta * sites[0])
    filling = solve_banded((1, 1), bands, -source)
    deficit = solve_banded((1, 1), bands, -filling)
    flux = leave * filling[-1]
    return flux, leave * deficit[-1] / flux


planes = round(THICK_NM / HOP_NM)
length = THICK_NM * NM
uniform = np.full(planes - 1, H_SOL)
T_MID = 1300.0
b_mid = beta_of(T_MID)

# ---- uniform film: flux, time lag and their activation energies
temperatures = np.array([1200.0, 1250.0, 1300.0, 1350.0, 1400.0])
betas = beta_of(temperatures)
runs = np.array([chain(b, uniform) for b in betas])
fick = diffusivity(betas) * solubility(betas) * PRESSURE / length
assert np.allclose(runs[:, 0], fick, rtol=1e-6)
assert np.allclose(runs[:, 1], length**2 / (6 * diffusivity(betas)), rtol=1e-5)
E_perm = -np.polyfit(betas, np.log(runs[:, 0]), 1)[0]
E_lag = np.polyfit(betas, np.log(runs[:, 1]), 1)[0]
assert abs(E_perm - (E_DIFF + H_SOL)) < 1e-5
assert abs(E_lag - E_DIFF) < 1e-5
assert abs(E_perm - E_DIFF) > 0.1

# ---- deep sites with the same saddles: flux stays, time lag grows
deep = uniform.copy()
deep[4::10] -= DEEPER
flux_mid, lag_mid = chain(b_mid, uniform)
flux_deep, lag_deep = chain(b_mid, deep)


def deep_solubility(beta):
    return S0 * np.mean(np.exp(-beta * deep))


storage_ratio = deep_solubility(b_mid) / solubility(b_mid)
assert abs(flux_deep / flux_mid - 1) < 1e-6
assert abs(lag_deep / lag_mid / storage_ratio - 1) < 2e-3
E_perm_deep = energy(lambda b: chain(b, deep)[0], b_mid)
E_diff_deep = -energy(lambda b: chain(b, deep)[1], b_mid)
H_deep = energy(deep_solubility, b_mid)
assert abs(E_perm_deep - E_perm) < 1e-5
assert abs(E_diff_deep + H_deep - E_perm_deep) < 2e-3
assert E_diff_deep > E_DIFF + 0.1

# ---- random three-dimensional network, hop length and attempt rate = 1
M = 4
SPREAD = 0.1
rng = np.random.default_rng(7)
net_sites = rng.normal(H_SOL, SPREAD, (M, M, M))
other_sites = rng.normal(H_SOL, SPREAD, (M, M, M))
net_saddles = rng.normal(SADDLE, SPREAD, (3, M, M, M))


def index(x, y, z):
    return (x * M + y) * M + z


def neighbours(x, y, z):
    return ((x + 1, y, z), (x, (y + 1) % M, z), (x, y, (z + 1) % M))


def slab_current(beta, sites, cells):
    """Steady current through repeated cells, gas of unit activity at left."""
    depth = cells * M
    size = depth * M * M
    rates = np.zeros((size, size))
    source, leave = np.zeros(size), np.zeros(size)
    for x, y, z in np.ndindex(depth, M, M):
        i, e_i = index(x, y, z), sites[x % M, y, z]
        for axis, (u, v, w) in enumerate(neighbours(x, y, z)):
            top = net_saddles[axis, x % M, y, z]
            forward = np.exp(-beta * (top - e_i))
            rates[i, i] -= forward
            if u == depth:
                leave[i] = forward
                continue
            j = index(u, v, w)
            backward = np.exp(-beta * (top - sites[u % M, v, w]))
            rates[j, i] += forward
            rates[i, j] += backward
            rates[j, j] -= backward
        if x == 0:
            escape = np.exp(-beta * (net_saddles[0, M - 1, y, z] - e_i))
            rates[i, i] -= escape
            source[i] = escape * np.exp(-beta * e_i)
    return leave @ np.linalg.solve(rates, -source)


def net_permeability(beta):
    """Added resistance of one more cell, free of end effects."""
    added = (1 / slab_current(beta, net_sites, 4)
             - 1 / slab_current(beta, net_sites, 3))
    return M / (M * M * added)


def net_diffusivity(beta, phase=0.05):
    """Decay rate of a long density wave divided by its wavenumber squared."""
    decay = np.zeros((M**3, M**3), complex)
    for x, y, z in np.ndindex(M, M, M):
        i, e_i = index(x, y, z), net_sites[x, y, z]
        for axis, (u, v, w) in enumerate(neighbours(x, y, z)):
            j, e_j = index(u % M, v, w), net_sites[u % M, v, w]
            top = net_saddles[axis, x, y, z]
            turn = np.exp(1j * phase) if u == M else 1.0
            link = np.exp(-beta * (top - (e_i + e_j) / 2)) * turn
            decay[i, i] += np.exp(-beta * (top - e_i))
            decay[j, j] += np.exp(-beta * (top - e_j))
            decay[i, j] -= link
            decay[j, i] -= np.conj(link)
    return np.linalg.eigvalsh(decay)[0] / (phase / M)**2


def net_solubility(beta):
    return np.mean(np.exp(-beta * net_sites))


barriers = []
for x, y, z in np.ndindex(M, M, M):
    for axis, (u, v, w) in enumerate(neighbours(x, y, z)):
        top = net_saddles[axis, x, y, z]
        barriers += [top - net_sites[x, y, z], top - net_sites[u % M, v, w]]
assert min(barriers) > 0
current_a = slab_current(b_mid, net_sites, 3)
current_b = slab_current(b_mid, other_sites, 3)
assert abs(current_b / current_a - 1) < 1e-9
net_ratio = net_permeability(b_mid) / (
    net_diffusivity(b_mid) * net_solubility(b_mid))
assert abs(net_ratio - 1) < 1e-3          # finite wavelength of the wave
net_EP = energy(net_permeability, b_mid)
net_ED = energy(net_diffusivity, b_mid)
net_H = energy(net_solubility, b_mid)
assert abs(net_EP - net_ED - net_H) < 2e-3
assert abs(net_ED - np.mean(barriers)) > 0.01

# ---- interface reaction in series with diffusion
interface = {}
for thick in (1000.0, 100.0):
    stack = np.full(round(thick / HOP_NM), H_SOL)

    def reacting_flux(beta):
        return chain(beta, stack, reaction_velocity(beta))[0]

    film = thick * NM / diffusivity(b_mid)
    barrier_end = 1 / reaction_velocity(b_mid)
    share = barrier_end / (film + barrier_end)
    series = solubility(b_mid) * PRESSURE / (film + barrier_end)
    assert abs(reacting_flux(b_mid) / series - 1) < 1e-6
    apparent = energy(reacting_flux, b_mid)
    predicted = H_SOL + (1 - share) * E_DIFF + share * E_REACT
    assert abs(apparent - predicted) < 1e-3
    interface[thick] = (share, apparent)

# ---- thermal part of the solution enthalpy, and the choice of gas variable
QUANTUM = 0.01                             # oscillator quantum in a site, eV
levels = QUANTUM * (np.arange(3000) + 0.5)


def site_solubility(beta):
    """Harmonic site over ideal gas, up to constant factors,
    for a molecule that rotates as freely in the site as in the gas."""
    oscillator = np.sum(np.exp(-beta * levels))
    return np.exp(-beta * H_SOL) * oscillator**3 * beta**2.5


thermal = {t: energy(site_solubility, beta_of(t)) - H_SOL
           for t in (1200.0, 1300.0, 1400.0)}
for t, shift in thermal.items():
    assert abs(shift - KB * t / 2) < 1e-3  # small quantum correction remains
ratio_shift = energy(lambda b: solubility(b) / b, b_mid) - H_SOL
assert abs(ratio_shift - KB * T_MID) < 1e-5

# ---- consequences and neglected effects for the example
T_LOW = 900.0
b_low = beta_of(T_LOW)
D_low = diffusivity(b_low)
D_wrong = diffusivity(b_mid) * np.exp(-E_perm * (b_low - b_mid))
concentration = solubility(b_mid) * PRESSURE
deep_filling = concentration * HOP**3 * np.exp(b_mid * DEEPER)
OXIDE_DENSITY, OXIDE_MOLAR = 2.2, 60.08    # g/cm3 (rough), g/mol
formula_units = OXIDE_DENSITY / OXIDE_MOLAR * const.N_A
growth = flux_mid / formula_units / NM     # nm/s, one O2 per SiO2
assert deep_filling < 1e-2
assert growth * lag_mid < 1e-3 * THICK_NM

print(f"Input D0 = {D0:.1e} cm2/s, E_D = {E_DIFF:.2f} eV")
print(f"Input S0 = {S0:.1e} cm^-3 Torr^-1, H_s = {H_SOL:.2f} eV")
print(f"Input pressure = {PRESSURE:.0f} Torr, film = {THICK_NM:.0f} nm")
print(f"Hop length = {HOP_NM:.1f} nm, attempt rate = {NU:.2e} 1/s")
print(f"k_B T at {T_MID:.0f} K = {KB*T_MID:.4f} eV")
for t, b, (flux, lag) in zip(temperatures[::2], betas[::2], runs[::2]):
    print(f"{t:.0f} K: D = {diffusivity(b):.3e} cm2/s")
    print(f"{t:.0f} K: C = {solubility(b)*PRESSURE:.3e} cm^-3")
    print(f"{t:.0f} K: flux = {flux:.3e} cm^-2 s^-1")
    print(f"{t:.0f} K: time lag = {lag:.4f} s")
print(f"Permeability at {T_MID:.0f} K = "
      f"{flux_mid*length/PRESSURE:.3e} cm^-1 s^-1 Torr^-1")
print(f"E_P from steady flux = {E_perm:.4f} eV")
print(f"E_P converted = {E_perm*const.e*const.N_A/1000:.1f} kJ/mol")
print(f"E_D from time lag = {E_lag:.4f} eV")
print(f"H_s from their difference = {E_perm-E_lag:.4f} eV")
print(f"D at {T_LOW:.0f} K, correct = {D_low:.3e} cm2/s")
print(f"D at {T_LOW:.0f} K, using E_P = {D_wrong:.3e} cm2/s")
print(f"Overestimate of D = factor {D_wrong/D_low:.2f}")
print(f"Deep sites: one in ten, deeper by {DEEPER:.2f} eV")
print(f"Deep sites: flux ratio = {flux_deep/flux_mid:.6f}")
print(f"Deep sites: solubility ratio = {storage_ratio:.3f}")
print(f"Deep sites: time-lag ratio = {lag_deep/lag_mid:.3f}")
print(f"Deep sites: E_D = {E_diff_deep:.3f} eV, H_s = {H_deep:.3f} eV")
print(f"Deep sites: E_P = {E_perm_deep:.3f} eV")
print(f"Random network: energy spread = {SPREAD:.2f} eV, {M**3} sites")
print(f"Random network: P/(D S) = {net_ratio:.5f}")
print(f"Random network: flux ratio, new sites = {current_b/current_a:.8f}")
print(f"Random network: E_D = {net_ED:.3f} eV, H_s = {net_H:.3f} eV")
print(f"Random network: E_P = {net_EP:.3f} eV")
print(f"Random network: mean barrier = {np.mean(barriers):.3f} eV")
print(f"Interface input k0 = {K0:.1e} cm/s, E_k = {E_REACT:.2f} eV")
print(f"Interface velocity k = {reaction_velocity(b_mid):.3e} cm/s")
print(f"D/k = {diffusivity(b_mid)/reaction_velocity(b_mid)/NM:.1f} nm")
for thick, (share, apparent) in interface.items():
    print(f"{thick:.0f} nm: interface share = {share:.3f}, "
          f"apparent energy = {apparent:.3f} eV")
print(f"Filling of a deep site = {deep_filling:.2e}")
print(f"Growth rate without interface limit = {growth*3600:.2f} nm/h")
print(f"Growth during one time lag = {growth*lag_mid:.2e} nm")
print(f"Thermal shift of H_s at {T_MID:.0f} K = {thermal[T_MID]:.4f} eV")
print(f"Its drift, 1200 to 1400 K = {thermal[1400.0]-thermal[1200.0]:.4f} eV")
print(f"Shift if C/C_gas replaces C/p = {ratio_shift:.4f} eV")
print("verified")
```

It prints:

```
Input D0 = 1.0e-03 cm2/s, E_D = 1.30 eV
Input S0 = 1.0e+13 cm^-3 Torr^-1, H_s = -0.20 eV
Input pressure = 760 Torr, film = 1000 nm
Hop length = 0.5 nm, attempt rate = 4.00e+11 1/s
k_B T at 1300 K = 0.1120 eV
1200 K: D = 3.469e-09 cm2/s
1200 K: C = 5.257e+16 cm^-3
1200 K: flux = 1.824e+12 cm^-2 s^-1
1200 K: time lag = 0.4804 s
1300 K: D = 9.125e-09 cm2/s
1300 K: C = 4.531e+16 cm^-3
1300 K: flux = 4.134e+12 cm^-2 s^-1
1300 K: time lag = 0.1827 s
1400 K: D = 2.090e-08 cm2/s
1400 K: C = 3.988e+16 cm^-3
1400 K: flux = 8.337e+12 cm^-2 s^-1
1400 K: time lag = 0.0797 s
Permeability at 1300 K = 5.440e+05 cm^-1 s^-1 Torr^-1
E_P from steady flux = 1.1000 eV
E_P converted = 106.1 kJ/mol
E_D from time lag = 1.3000 eV
H_s from their difference = -0.2000 eV
D at 900 K, correct = 5.252e-11 cm2/s
D at 900 K, using E_P = 1.161e-10 cm2/s
Overestimate of D = factor 2.21
Deep sites: one in ten, deeper by 0.30 eV
Deep sites: flux ratio = 1.000000
Deep sites: solubility ratio = 2.356
Deep sites: time-lag ratio = 2.356
Deep sites: E_D = 1.485 eV, H_s = -0.385 eV
Deep sites: E_P = 1.100 eV
Random network: energy spread = 0.10 eV, 64 sites
Random network: P/(D S) = 1.00005
Random network: flux ratio, new sites = 1.00000000
Random network: E_D = 1.360 eV, H_s = -0.290 eV
Random network: E_P = 1.070 eV
Random network: mean barrier = 1.313 eV
Interface input k0 = 5.0e+05 cm/s, E_k = 2.20 eV
Interface velocity k = 1.479e-03 cm/s
D/k = 61.7 nm
1000 nm: interface share = 0.058, apparent energy = 1.152 eV
100 nm: interface share = 0.381, apparent energy = 1.443 eV
Filling of a deep site = 8.24e-05
Growth rate without interface limit = 6.75 nm/h
Growth during one time lag = 3.42e-04 nm
Thermal shift of H_s at 1300 K = 0.0562 eV
Its drift, 1200 to 1400 K = 0.0086 eV
Shift if C/C_gas replaces C/p = 0.1120 eV
verified
```
